# Roughness Spectrum of Frozen Capillary Waves on Reflowed Glass: verification in Python

```python
"""Frozen capillary-wave roughness of a glass surface.

Result under test: S(q) = k T / (gamma q^2), where S is the two-dimensional
height spectrum, S = A <|h_q|^2>, h = sum_q h_q exp(i q.r), A the area,
gamma the surface tension and q the roughness wavevector.
On cooling at rate R, T becomes a freezing temperature T_f(q), set by the
viscous decay rate of a deep melt, Gamma = gamma q / (2 eta), eta being
the viscosity.
SI units are used inside; printed values carry their own units.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_bvp, solve_ivp, trapezoid
from scipy.optimize import brentq

k_B = const.k
nm = 1e-9

# Rough typical values for fused silica, and chosen process conditions
gamma = 0.30                 # surface tension, N/m
eta_ref, T_ref = 1e12, 1450.0   # viscosity (Pa s) at a temperature (K)
E_act = 5.5                  # activation energy of viscosity, eV
B = E_act * const.e / k_B    # the same as a temperature, K
shear_modulus = 31e9         # Pa
density = 2200.0             # kg/m^3
R = 10.0                     # cooling rate, K/s
T_start, T_end = 2300.0, 1000.0
T_room = 300.0
n_eff = 1.30                 # effective index of the guided wave
wave_short, wave_long = 20 * nm, 10000 * nm
q_min, q_max = 2 * np.pi / wave_long, 2 * np.pi / wave_short
q_ref = 2 * np.pi / (1000 * nm)


def spectrum_2d(q, T):
    return k_B * T / (gamma * q**2)


def spectrum_line(k, T):
    return k_B * T / (2 * gamma * k)


def band_variance(q_low, q_high, T):
    return k_B * T / (2 * np.pi * gamma) * np.log(q_high / q_low)


def viscosity(T):
    return eta_ref * np.exp(B / T - B / T_ref)


def cool(q, eta_of_T):
    """Integrate the variance equation; return the frozen temperature."""
    def slope(s, y):
        T = T_start - s
        return -gamma * q / (eta_of_T(T) * R) * (y - T)
    sol = solve_ivp(slope, (0, T_start - T_end), [T_start],
                    method="Radau", rtol=1e-8, atol=1e-6)
    assert sol.success
    return sol.y[0, -1]


def freezing_point(q):
    """T1 where eta(T1) = gamma q w / R, with w = T1^2 / B."""
    T1 = brentq(lambda T: np.log(gamma * q * T**2 / (B * R * viscosity(T))),
                T_end, 3000.0)
    return T1, T1**2 / B


# --- Freezing temperatures from the cooling equation, full Arrhenius law
q_grid = np.geomspace(q_min, q_max, 13)
Tf_grid = np.array([cool(q, viscosity) for q in q_grid])
Tf_ref = cool(q_ref, viscosity)
T1_ref, w_ref = freezing_point(q_ref)
Tf_formula = T1_ref - np.euler_gamma * w_ref
assert np.all(np.diff(Tf_grid) < 0)      # shorter waves freeze colder
for q, Tf in zip(q_grid, Tf_grid):
    T1, w = freezing_point(q)
    # the formula drops terms of relative order w/T1, times a few
    assert abs(Tf - (T1 - np.euler_gamma * w)) < 0.25 * w

# Same equation with a purely exponential viscosity: formula must be exact
eta_T1 = gamma * q_ref * w_ref / R
Tf_exponential = cool(
    q_ref, lambda T: eta_T1 * np.exp(-(T - T1_ref) / w_ref))
assert abs(Tf_exponential - Tf_formula) < 0.01 * w_ref

# --- Random-force simulation of one mode during cooling
# Units: stiffness = k_B = T1 = 1; x = (T - T1)/w; 2 Gamma w/R = exp(x)
rng = np.random.default_rng(7)
w_sim, dx = 0.15, 0.01
height = rng.standard_normal(100000) * np.sqrt(1 + 3 * w_sim)
for x in np.arange(3.0, -6.0, -dx):
    decay = 0.5 * np.exp(x) * dx
    kick = np.sqrt(2 * decay * (1 + w_sim * x))
    height += -decay * height + kick * rng.standard_normal(height.size)
Tf_sim = np.mean(height**2)
Tf_sim_formula = 1 - np.euler_gamma * w_sim
# sampling error is about 0.5 percent, time-step error about 0.5 percent
assert abs(Tf_sim / Tf_sim_formula - 1) < 0.025

# --- Equipartition: Boltzmann average of one real amplitude, exact area
phase = (np.arange(64) + 0.5) * 2 * np.pi / 64
mode_errors = []
for wavelength in (1000 * nm, wave_short):
    q, area = 2 * np.pi / wavelength, wavelength**2
    S = spectrum_2d(q, Tf_ref)
    a = np.linspace(-8, 8, 2001) * np.sqrt(2 * S / area)
    s2 = (a[:, None] * q * np.sin(phase))**2
    energy = gamma * area * np.mean(s2 / (1 + np.sqrt(1 + s2)), axis=1)
    weight = np.exp(-energy / (k_B * Tf_ref))
    mean_a2 = trapezoid(a**2 * weight, a) / trapezoid(weight, a)
    # h = a cos(qx) - b sin(qx) gives <|h_q|^2> = <a^2>/2
    mode_errors.append(area * mean_a2 / 2 / S - 1)
assert max(abs(e) for e in mode_errors) < 1e-3

# --- Many coupled heights: invert the real-space energy matrix
# Units: k_B T = gamma = grid step = 1
N = 32
ring = 2 * np.eye(N) - np.roll(np.eye(N), 1, 0) - np.roll(np.eye(N), -1, 0)
hessian = np.kron(ring, np.eye(N)) + np.kron(np.eye(N), ring)
uniform = np.ones((N * N, N * N)) / N**2
covariance = np.linalg.inv(hessian + uniform) - uniform
line_covariance = covariance[:N, :N]
for m in (1, 2):
    q = 2 * np.pi * m / N
    wave = np.exp(1j * q * np.arange(N))
    plane = np.kron(np.ones(N), wave)
    S_area = (plane.conj() @ covariance @ plane).real / N**2
    S_line = (wave.conj() @ line_covariance @ wave).real / N
    # grid error is of order (q step)^2/12, below 2 percent here
    assert abs(S_area * q**2 - 1) < 0.02
    assert abs(S_line * 2 * q - 1) < 0.02

# --- Band variance: explicit sums over the modes of a periodic square
n = np.arange(-400, 401)
n2 = (n[:, None]**2 + n[None, :]**2).astype(float)
inside = (n2 >= 20**2) & (n2 <= 400**2)
box = 400 * wave_short
prefactor = k_B * Tf_ref / (gamma * 4 * np.pi**2)
sum_area = prefactor * np.sum(1 / n2[inside])
q_box = 2 * np.pi / box
assert abs(sum_area / band_variance(20 * q_box, 400 * q_box, Tf_ref) - 1) < 0.005
n_y = np.arange(1, 20001, dtype=float)
sum_line = prefactor * sum(
    2 * (1 / m**2 + 2 * np.sum(1 / (m**2 + n_y**2))) for m in range(20, 401))
line_expected = band_variance(19.5 * q_box, 400.5 * q_box, Tf_ref)
# the cut-off of the transverse sum costs about 0.4 percent
assert abs(sum_line / line_expected - 1) < 0.01

# --- Stokes flow under a wavy surface, solved numerically (q = eta = 1)
z = np.linspace(-10, 0, 201)
flow = solve_bvp(
    lambda z, y: np.vstack([y[1], y[2], y[3], 2 * y[2] - y[0]]),
    lambda low, top: np.array([low[0], low[1], top[0] - 1, top[2] + top[0]]),
    z, np.zeros((4, z.size)), tol=1e-7, max_nodes=20000)
assert flow.success
top = flow.sol(0.0)
pressure = top[3] - top[1]
resistance = -(pressure - 2 * top[1])
assert abs(1 / resistance - 0.5) < 1e-4   # Gamma = gamma q / (2 eta)

# --- Roughness that can scatter the guided wave into air (k0 = 1)
M = 2000
u = (np.arange(M) + 0.5) * 2 / M - 1
out_x, out_y = np.meshgrid(u, u)
q2 = (out_x - n_eff)**2 + out_y**2
disc = np.sum((1 / q2)[out_x**2 + out_y**2 < 1]) * (2 / M)**2
log_factor = np.log(n_eff**2 / (n_eff**2 - 1))
assert abs(disc / (np.pi * log_factor) - 1) < 2e-3
var_air = k_B * Tf_ref / (4 * np.pi * gamma) * log_factor

# --- Worked example
var_single = band_variance(q_min, q_max, Tf_ref)
var_resolved = k_B / (2 * np.pi * gamma) * trapezoid(Tf_grid, np.log(q_grid))
q_100 = 2 * np.pi / (100 * nm)
Tf_100 = cool(q_100, viscosity)
kT = k_B * Tf_ref

# --- Largest neglected effects, each at the end of the band where it is worst
gravity = density * const.g / (gamma * q_min**2)
bending = kT * q_max**2 / gamma           # rigidity taken as k_B T_f
slope2 = kT * (q_max**2 - q_min**2) / (4 * np.pi * gamma)
quantum = const.hbar * np.sqrt(gamma * q_max**3 / density) / kT
eta_long = viscosity(freezing_point(q_min)[0])
inertia = density * gamma / (2 * eta_long**2 * q_min)
elastic = gamma * q_max / (2 * shear_modulus)
vibration = T_room / Tf_grid[-1] * elastic
exponent = quad(lambda T: gamma * q_min / (viscosity(T) * R),
                T_end, T_start)[0]
memory = np.exp(-exponent)
assert max(gravity, bending, slope2, quantum, inertia, elastic, memory) < 0.05

print(f"surface tension (rough): {gamma:.2f} N/m")
print(f"viscosity at {T_ref:.0f} K (rough): {eta_ref:.1e} Pa s")
print(f"activation energy (rough): {E_act:.1f} eV = {B:.0f} K")
print(f"shear modulus (rough): {shear_modulus/1e9:.0f} GPa")
print(f"density (rough): {density:.0f} kg/m^3")
print(f"cooling: {R:.0f} K/s from {T_start:.0f} K")
print(f"roughness band: {wave_short/nm:.0f} nm to {wave_long/nm:.0f} nm")
print(f"q at 1000 nm: {q_ref*nm:.5f} 1/nm")
print(f"T1 at 1000 nm: {T1_ref:.0f} K")
print(f"w at 1000 nm: {w_ref:.1f} K")
print(f"viscosity at T1: {eta_T1:.2e} Pa s")
print(f"decay time 1/Gamma at T1: {2*eta_T1/(gamma*q_ref):.1f} s")
print(f"T_f at 1000 nm, formula: {Tf_formula:.0f} K")
print(f"T_f at 1000 nm, integrated (used below): {Tf_ref:.0f} K")
print(f"T_f at 10000 nm, integrated: {Tf_grid[0]:.0f} K")
print(f"T_f at 100 nm, integrated: {Tf_100:.0f} K")
print(f"T_f at 20 nm, integrated: {Tf_grid[-1]:.0f} K")
print(f"k T_f: {kT:.3e} J = {kT/const.e:.4f} eV")
print(f"k T_f / gamma: {kT/gamma/nm**2:.4f} nm^2")
print(f"S(q) at 1000 nm: {spectrum_2d(q_ref, Tf_ref)/nm**4:.0f} nm^4")
print(f"S(q) at 100 nm, same T_f: {spectrum_2d(q_100, Tf_ref)/nm**4:.1f} nm^4")
print(f"S(q) at 100 nm, own T_f: {spectrum_2d(q_100, Tf_100)/nm**4:.1f} nm^4")
print(f"line spectrum at 1000 nm, single T_f: {spectrum_line(q_ref, Tf_ref)/nm**3:.2f} nm^3")
print(f"line spectrum at 100 nm, single T_f: {spectrum_line(q_100, Tf_ref)/nm**3:.3f} nm^3")
print(f"ln(q_max/q_min): {np.log(q_max/q_min):.3f}")
print(f"band variance, single T_f: {var_single/nm**2:.4f} nm^2")
print(f"band rms, single T_f: {np.sqrt(var_single)/nm:.3f} nm")
print(f"band rms, T_f(q): {np.sqrt(var_resolved)/nm:.3f} nm")
print(f"effective index (chosen): {n_eff:.2f}")
print(f"log factor of air window: {log_factor:.3f}")
print(f"rms able to radiate into air, single T_f: {np.sqrt(var_air)/nm:.3f} nm")
print(f"simulated freezing T_f/T1: {Tf_sim:.3f}, formula {Tf_sim_formula:.3f}")
print(f"exact-area error at 20 nm, one real amplitude only: {mode_errors[1]:.1e} (ratio)")
print(f"gravity/tension at 10000 nm: {gravity:.1e} (ratio)")
print(f"bending/tension at 20 nm: {bending:.1e} (ratio)")
print(f"mean square slope in band, single T_f: {slope2:.1e} (ratio)")
print(f"hbar omega/kT at 20 nm: {quantum:.1e} (ratio)")
print(f"inertia/viscosity at 10000 nm, near freezing: {inertia:.1e} (ratio)")
print(f"tension/elasticity at 20 nm, if incompressible: {elastic:.1e} (ratio)")
print(f"300 K vibration/frozen spectrum at 20 nm, if incompressible: {vibration:.1e} (ratio)")
print(f"memory of earlier spectrum at 10000 nm: {memory:.1e} (ratio)")
print("all tests passed")
```

It prints:

```
surface tension (rough): 0.30 N/m
viscosity at 1450 K (rough): 1.0e+12 Pa s
activation energy (rough): 5.5 eV = 63825 K
shear modulus (rough): 31 GPa
density (rough): 2200 kg/m^3
cooling: 10 K/s from 2300 K
roughness band: 20 nm to 10000 nm
q at 1000 nm: 0.00628 1/nm
T1 at 1000 nm: 1956 K
w at 1000 nm: 60.0 K
viscosity at T1: 1.13e+07 Pa s
decay time 1/Gamma at T1: 12.0 s
T_f at 1000 nm, formula: 1922 K
T_f at 1000 nm, integrated (used below): 1930 K
T_f at 10000 nm, integrated: 2065 K
T_f at 100 nm, integrated: 1810 K
T_f at 20 nm, integrated: 1735 K
k T_f: 2.664e-20 J = 0.1663 eV
k T_f / gamma: 0.0888 nm^2
S(q) at 1000 nm: 2250 nm^4
S(q) at 100 nm, same T_f: 22.5 nm^4
S(q) at 100 nm, own T_f: 21.1 nm^4
line spectrum at 1000 nm, single T_f: 7.07 nm^3
line spectrum at 100 nm, single T_f: 0.707 nm^3
ln(q_max/q_min): 6.215
band variance, single T_f: 0.0878 nm^2
band rms, single T_f: 0.296 nm
band rms, T_f(q): 0.293 nm
effective index (chosen): 1.30
log factor of air window: 0.896
rms able to radiate into air, single T_f: 0.080 nm
simulated freezing T_f/T1: 0.911, formula 0.913
exact-area error at 20 nm, one real amplitude only: 5.0e-04 (ratio)
gravity/tension at 10000 nm: 1.8e-07 (ratio)
bending/tension at 20 nm: 8.8e-03 (ratio)
mean square slope in band, single T_f: 7.0e-04 (ratio)
hbar omega/kT at 20 nm: 2.6e-04 (ratio)
inertia/viscosity at 10000 nm, near freezing: 3.1e-16 (ratio)
tension/elasticity at 20 nm, if incompressible: 1.5e-03 (ratio)
300 K vibration/frozen spectrum at 20 nm, if incompressible: 2.6e-04 (ratio)
memory of earlier spectrum at 10000 nm: 4.3e-08 (ratio)
all tests passed
```
